# Depolarization field of a hafnia film between imperfectly screening electrodes: test program

```python
# Result under test: depolarization field of a short-circuited ferroelectric film,
#   E = -(P/eps0) * L / (d + eps*L),   L = lam1/ee1 + lam2/ee2,
# P: switchable polarization at zero field (fixed, along +x), d: film thickness,
# eps: relative permittivity of the remaining linear response,
# lam1, lam2: electrode screening lengths, ee1, ee2: electrode permittivities.
# SI units inside; the printed units are those used by device engineers.
import numpy as np
from scipy.constants import epsilon_0, e, hbar, m_e, k as k_B
from scipy.integrate import quad, solve_ivp
from scipy.linalg import solve_banded
from scipy.optimize import brentq, minimize

nm = 1e-9
MVcm = 1e8       # V/m in one MV/cm
uCcm2 = 1e-2     # C/m2 in one uC/cm2


def field_formula(P, d, eps, L):
    return -(P / epsilon_0) * L / (d + eps * L)


def poisson(P, d, eps, lam1, lam2, ee1=1.0, ee2=1.0, trapped=0.0):
    """Finite-volume Poisson solution, both far electrode ends at zero potential.
    trapped: sheet charge +trapped on the left face, -trapped on the right.
    Returns film field, left and right interface potentials, screening charge."""
    n_el, n_film = 2000, 50
    h = np.r_[np.full(n_el, 20 * lam1 / n_el), np.full(n_film, d / n_film),
              np.full(n_el, 20 * lam2 / n_el)]
    perm = np.r_[np.full(n_el, ee1), np.full(n_film, eps), np.full(n_el, ee2)]
    screen = np.r_[np.full(n_el, ee1 / lam1**2), np.zeros(n_film),
                   np.full(n_el, ee2 / lam2**2)]
    pol = np.r_[np.zeros(n_el), np.full(n_film, P), np.zeros(n_el)]
    g = perm / h
    mass = 0.5 * (screen[:-1] * h[:-1] + screen[1:] * h[1:])
    source = -(pol[1:] - pol[:-1]) / epsilon_0
    left, right = n_el - 1, n_el + n_film - 1      # interior-node indices
    source[left] += trapped / epsilon_0
    source[right] -= trapped / epsilon_0
    band = np.zeros((3, len(source)))
    band[0, 1:] = -g[1:-1]
    band[1] = g[:-1] + g[1:] + mass
    band[2, :-1] = -g[1:-1]
    phi = solve_banded((1, 1), band, source)
    sigma = epsilon_0 * np.sum(mass[right:] * phi[right:])
    return -(phi[right] - phi[left]) / d, phi[left], phi[right], sigma


def close(a, b, rel):
    return abs(a - b) <= rel * abs(b)


# ---- the example, and the formula against the Poisson solution ----
P, d, eps, lam = 0.2, 10 * nm, 30.0, 0.05 * nm
L = 2 * lam
E = field_formula(P, d, eps, L)
sigma = P + epsilon_0 * eps * E
drop = sigma * lam / epsilon_0
E_num, phi_left, phi_right, sigma_num = poisson(P, d, eps, lam, lam)
assert close(E_num, E, 1e-4)
assert close(sigma_num, sigma, 1e-4)
assert close(sigma_num, P * d / (d + eps * L), 1e-4)
assert close(phi_right, drop, 1e-4) and close(phi_left, -drop, 1e-4)
assert round(abs(E_num) / MVcm, 2) == 1.74     # value claimed in the problem

# unequal electrodes, where a wrong sum of the two drops would show
E_uneq = poisson(0.13, 7 * nm, 22.0, 0.04 * nm, 0.11 * nm, 1.5, 4.0)[0]
L_uneq = 0.04 * nm / 1.5 + 0.11 * nm / 4.0
assert close(E_uneq, field_formula(0.13, 7 * nm, 22.0, L_uneq), 1e-4)

# limits of very poor and very good screening
E_open = -P / (epsilon_0 * eps)
assert close(poisson(P, d, eps, 5000 * nm, 5000 * nm)[0], E_open, 1e-3)
assert abs(poisson(P, d, eps, 1e-5 * nm, 1e-5 * nm)[0]) < 1e-3 * abs(E)

# other reading: P is the total polarization, so no further film response
E_total = field_formula(P, d, 1.0, L)
assert close(poisson(P, d, 1.0, lam, lam)[0], E_total, 1e-4)

# ---- coercive field, trapped charge and thickness ----
E_c, E_bd = 1.0 * MVcm, 4.0 * MVcm             # rough typical values
trap = P * (1 - E_c / abs(E))
assert close(poisson(P, d, eps, lam, lam, trapped=trap)[0], -E_c, 1e-4)
d_c = L * (P / (epsilon_0 * E_c) - eps)
assert close(poisson(P, d_c, eps, lam, lam)[0], -E_c, 1e-4)


# ---- relaxation of P in a double well with the same small-signal response ----
def relaxed(eps_b):
    kappa = L / (d + eps_b * L)
    ratio = np.sqrt(1 - 2 * (eps - eps_b) * kappa)
    a = 1 / (2 * (eps - eps_b))

    def energy(v):                              # p = P/P0, q = eps0*E/P0
        p, q = v
        well = -0.5 * a * p**2 + 0.25 * a * p**4
        return 1e3 * (well + 0.5 * eps_b * q**2
                      + 0.5 * (L / d) * (p + eps_b * q)**2)

    best = minimize(energy, [0.8, -0.008], method="Nelder-Mead",
                    options=dict(xatol=1e-10, fatol=1e-14,
                                 maxiter=4000, maxfev=8000))
    assert best.success
    assert close(best.x[0], ratio, 1e-5)
    assert close(best.x[1], -kappa * ratio, 1e-4)
    return P * ratio, -kappa * P * ratio / epsilon_0


P_soft, E_soft = relaxed(1.0)
P_mid, E_mid = relaxed(15.0)

# ---- nonlinear Thomas-Fermi screening in a free-electron metal ----
n0 = (epsilon_0 * hbar**2 * (3 * np.pi**2)**(2 / 3)
      / (3 * m_e * e**2 * lam**2))**3
E_F = hbar**2 * (3 * np.pi**2 * n0)**(2 / 3) / (2 * m_e)


def density(energy):
    return (2 * m_e * energy)**1.5 / (3 * np.pi**2 * hbar**3)


dos = (density(E_F * 1.0001) - density(E_F * 0.9999)) / (0.0002 * E_F)
assert close(np.sqrt(epsilon_0 / (e**2 * dos)), lam, 1e-6)


def surface_u(charge, sign):
    """Surface potential energy over E_F for accumulation (+) or depletion (-)."""
    w = charge * lam * e / (epsilon_0 * E_F)

    def f(u):
        return 4 / 3 * (0.4 * ((1 + u)**2.5 - 1) - u) - w**2
    return brentq(f, 1e-9, 5) if sign > 0 else brentq(f, -0.9999, -1e-9)


u_acc, u_dep = surface_u(sigma, 1), surface_u(sigma, -1)
w_lin = sigma * lam * e / (epsilon_0 * E_F)
for u_s in (u_acc, u_dep):                      # integrate the screening equation
    def reached(x, y, target=u_s):
        return y[0] - target
    reached.terminal = True
    start = 1e-5 * np.sign(u_s)
    sol = solve_ivp(lambda x, y: [y[1], 2 / 3 * ((1 + y[0])**1.5 - 1)],
                    (0, 30), [start, start], events=reached,
                    rtol=1e-10, atol=1e-13)
    assert len(sol.y_events[0]) == 1
    assert close(abs(sol.y_events[0][0][1]), w_lin, 1e-5)


def mismatch(F):
    s = P - epsilon_0 * eps * F
    return F * d - (surface_u(s, 1) - surface_u(s, -1)) * E_F / e


E_tf = -brentq(mismatch, 0.5 * abs(E), 1.5 * abs(E))
shift_acc = u_acc / w_lin - 1
shift_dep = abs(u_dep) / w_lin - 1
assert shift_acc < 0 < shift_dep
assert abs(E_tf / E - 1) < 0.2 * min(abs(shift_acc), shift_dep)

# ---- tunnelling across the film and thermionic supply to traps ----
barrier, mass_ratio, T = 2.0 * e, 0.2, 358.15  # rough barrier and mass
low, high = barrier - e * drop, barrier + e * drop
m_t = mass_ratio * m_e
wkb = (4 * np.sqrt(2 * m_t) / (3 * hbar * e * abs(E))
       * (high**1.5 - low**1.5))
wkb_num = quad(lambda s: 2 * d * np.sqrt(2 * m_t * (low + (high - low) * s))
               / hbar, 0, 1)[0]
assert close(wkb_num, wkb, 1e-7)
y0 = low / (k_B * T)
prefactor = e * m_t * (k_B * T)**2 / (2 * np.pi**2 * hbar**3)
J = prefactor * np.exp(-y0)
J_num = prefactor * quad(lambda y: np.log1p(np.exp(-y)), y0, y0 + 50,
                         epsabs=0, epsrel=1e-9)[0]
assert close(J_num, J, 1e-6)
supply_time = trap / J     # at the initial rate only: trapped charge raises the
                           # barrier, so real filling by this route is far slower

# ---- printed values ----
print(f"Film thickness: {d/nm:.1f} nm")
print(f"Film permittivity: {eps:.0f} (relative)")
print(f"Switchable polarization: {P:.2f} C/m2 = {P/uCcm2:.1f} uC/cm2")
print(f"Each screening length: {lam/nm:.3f} nm, permittivity 1")
print(f"Sum of screening lengths L: {L/nm:.3f} nm")
print(f"eps*L: {eps*L/nm:.2f} nm")
print(f"d + eps*L: {(d+eps*L)/nm:.2f} nm")
print(f"P/eps0: {P/epsilon_0/MVcm:.2f} MV/cm")
print(f"Depolarization field, formula: {E/MVcm:.4f} MV/cm")
print(f"Depolarization field, Poisson: {E_num/MVcm:.4f} MV/cm")
print(f"Main result: {abs(E)/MVcm:.2f} MV/cm = {abs(E)*nm:.3f} V/nm")
print(f"Screening charge: {sigma/uCcm2:.2f} uC/cm2")
print(f"Screened fraction sigma/P: {sigma/P:.4f}")
print(f"Linear film response eps0*eps*|E|: {(P-sigma)/uCcm2:.2f} uC/cm2")
print(f"Potential drop in each electrode: {drop:.4f} V")
print(f"Voltage across film, magnitude: {abs(E)*d:.4f} V")
print(f"Unscreened-film field: {abs(E_open)/MVcm:.2f} MV/cm")
print(f"Field if P were total polarization: {abs(E_total)/MVcm:.2f} MV/cm")
print(f"Rough coercive field: {E_c/MVcm:.0f} MV/cm")
print(f"Rough breakdown field: {E_bd/MVcm:.0f} MV/cm")
print(f"Field / coercive field: {abs(E)/E_c:.2f}")
print(f"Field / breakdown field: {abs(E)/E_bd:.2f}")
print(f"Trapped charge to reach coercive field: {trap/uCcm2:.2f} uC/cm2")
print(f"Same as fraction of P: {trap/P:.3f}")
print(f"Same as number density: {trap/e/1e4:.2e} cm^-2")
print(f"Thickness with field = coercive field: {d_c/nm:.1f} nm")
for eps_test in (25.0, 35.0):
    value = abs(field_formula(P, d, eps_test, L)) / MVcm
    print(f"Field for film permittivity {eps_test:.0f}: {value:.2f} MV/cm")
value = abs(field_formula(P, d, eps, L / 2)) / MVcm
print(f"Field for half the screening length: {value:.2f} MV/cm")
print(f"Double well, background 1: P = {P_soft/uCcm2:.2f} uC/cm2")
print(f"Double well, background 1: |E| = {abs(E_soft)/MVcm:.2f} MV/cm")
print(f"Double well, background 15: P = {P_mid/uCcm2:.2f} uC/cm2")
print(f"Double well, background 15: |E| = {abs(E_mid)/MVcm:.2f} MV/cm")
print(f"Free-electron density for this lambda: {n0/1e6:.2e} cm^-3")
print(f"Electron spacing n^(-1/3): {n0**(-1/3)/nm:.3f} nm")
print(f"Fermi energy: {E_F/e:.2f} eV")
print(f"Electrode drop / Fermi energy: {w_lin:.4f}")
print(f"Nonlinear shift, accumulation drop: {100*shift_acc:.3f} %")
print(f"Nonlinear shift, depletion drop: {100*shift_dep:.3f} %")
print(f"Nonlinear shift of film field: {100*(E_tf/E-1):.4f} %")
print(f"Rough zero-field electron barrier: {barrier/e:.1f} eV")
print(f"Rough tunnelling mass: {mass_ratio:.1f} electron masses")
print(f"Lowered barrier, right face: {low/e:.2f} eV")
print(f"Raised barrier, left face: {high/e:.2f} eV")
print(f"WKB exponent across film: {wkb:.1f}")
print(f"Temperature of use: {T-273.15:.0f} C")
print(f"kT / Fermi energy: {k_B*T/E_F:.2e}")
print(f"Initial thermionic supply: {J/1e4:.1e} A/cm2")
print(f"Trapped charge / initial thermionic supply: {supply_time/3600:.1f} h")
print("OK")
```

Output:

```
Film thickness: 10.0 nm
Film permittivity: 30 (relative)
Switchable polarization: 0.20 C/m2 = 20.0 uC/cm2
Each screening length: 0.050 nm, permittivity 1
Sum of screening lengths L: 0.100 nm
eps*L: 3.00 nm
d + eps*L: 13.00 nm
P/eps0: 225.88 MV/cm
Depolarization field, formula: -1.7376 MV/cm
Depolarization field, Poisson: -1.7375 MV/cm
Main result: 1.74 MV/cm = 0.174 V/nm
Screening charge: 15.38 uC/cm2
Screened fraction sigma/P: 0.7692
Linear film response eps0*eps*|E|: 4.62 uC/cm2
Potential drop in each electrode: 0.8688 V
Voltage across film, magnitude: 1.7376 V
Unscreened-film field: 7.53 MV/cm
Field if P were total polarization: 2.24 MV/cm
Rough coercive field: 1 MV/cm
Rough breakdown field: 4 MV/cm
Field / coercive field: 1.74
Field / breakdown field: 0.43
Trapped charge to reach coercive field: 8.49 uC/cm2
Same as fraction of P: 0.424
Same as number density: 5.30e+13 cm^-2
Thickness with field = coercive field: 19.6 nm
Field for film permittivity 25: 1.81 MV/cm
Field for film permittivity 35: 1.67 MV/cm
Field for half the screening length: 0.98 MV/cm
Double well, background 1: P = 13.05 uC/cm2
Double well, background 1: |E| = 1.46 MV/cm
Double well, background 15: P = 17.19 uC/cm2
Double well, background 15: |E| = 1.69 MV/cm
Free-electron density for this lambda: 1.55e+23 cm^-3
Electron spacing n^(-1/3): 0.186 nm
Fermi energy: 10.53 eV
Electrode drop / Fermi energy: 0.0825
Nonlinear shift, accumulation drop: -0.669 %
Nonlinear shift, depletion drop: 0.707 %
Nonlinear shift of film field: 0.0146 %
Rough zero-field electron barrier: 2.0 eV
Rough tunnelling mass: 0.2 electron masses
Lowered barrier, right face: 1.13 eV
Raised barrier, left face: 2.87 eV
WKB exponent across film: 64.3
Temperature of use: 85 C
kT / Fermi energy: 2.93e-03
Initial thermionic supply: 3.7e-10 A/cm2
Trapped charge / initial thermionic supply: 6.3 h
OK
```
